**Electrostatic-embedding QM/MM: forces on both regions and momentum balance**

The program treats hydrogen fluoride by restricted Hartree-Fock beside a classical charge qe, with q = +0.5, at position R_M. The force on the charge is qeE(R_M), where E is the electric field of the nuclei and the relaxed electron density; each nucleus feels a field force plus a Pulay force from its moving basis functions. The program asserts that all force components agree with finite differences of the total energy, and that quadrature of the electron density in SI units reproduces the force on the charge. It also asserts that net force and torque vanish at convergence, and that an unconverged state can have zero net force but wrong individual forces. The field forces alone leave an imbalance of 65.2 nN in cc-pVDZ and 10.1 nN in uncontracted cc-pVTZ. Further assertions cover the half-rule for the polarization energy, the net force left by a Mulliken-charge shortcut, and momentum and energy conservation along a short trajectory. The output shows a total momentum below 10⁻³⁶ kg m/s, while the shortcut would add 1.10 × 10⁻²⁴ kg m/s along the same path.

## Program and output

```python
# RESULT UNDER TEST: in electrostatic-embedding QM/MM a classical charge q*e at R_M
# feels exactly q*e*E(R_M), E being the field of the nuclei and the relaxed electron
# density; quantum nuclei feel the field force plus a Pulay force from their moving
# basis functions; and the forces on all particles sum to zero.
# System: F, H (restricted Hartree-Fock) and one point charge M, in this order.
# Internal units are atomic units; D = density matrix, W = energy-weighted density
# matrix, "field force" = charge times the field of all other particles.
import numpy as np
from scipy import constants as sc
from pyscf import gto, scf, dft
from pyscf.scf import hf

hf.MUTE_CHKFILE = True          # keep the SCF from writing a checkpoint file

BOHR = sc.physical_constants['Bohr radius'][0]
HARTREE = sc.physical_constants['Hartree energy'][0]
TIME = sc.physical_constants['atomic unit of time'][0]
NN = HARTREE / BOHR * 1e9       # atomic unit of force in nN
EV = HARTREE / sc.e             # hartree in eV
MOM = sc.hbar / BOHR * 1e24     # atomic unit of momentum in 1e-24 kg m/s
ANG = 1e-10 / BOHR              # angstrom in bohr
Z = np.array([9.0, 1.0])


def solve(pos, q, basis='cc-pvdz', guess=None, cycles=80):
    """Self-consistent state of the molecule in the potential of the charge."""
    mol = gto.M(atom=[['F', tuple(pos[0])], ['H', tuple(pos[1])]],
                unit='Bohr', basis=basis, verbose=0)
    with mol.with_rinv_origin(pos[2]):
        inverse_distance = mol.intor('int1e_rinv')
    hcore = (mol.intor('int1e_kin') + mol.intor('int1e_nuc')
             - q * inverse_distance)
    mf = scf.RHF(mol)
    mf.verbose = 0
    mf.get_hcore = lambda *args: hcore
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-7, cycles
    energy = mf.kernel(dm0=guess)
    if cycles > 10:
        assert mf.converged
    nuclear_potential = np.sum(Z / np.linalg.norm(pos[2] - pos[:2], axis=1))
    energy += q * nuclear_potential
    D = np.array(mf.make_rdm1())
    occ = mf.mo_occ > 0
    C = mf.mo_coeff[:, occ]
    W = 2 * (C * mf.mo_energy[occ]) @ C.T
    phi = nuclear_potential - np.sum(D * inverse_distance)
    return dict(mol=mol, E=energy, D=D, W=W, phi=phi)


def field_forces(state, pos, q):
    """Charge times field of electrons and all other particles, for F, H, M."""
    charges = np.append(Z, q)
    forces = np.zeros((3, 3))
    for a in range(3):
        with state['mol'].with_rinv_origin(pos[a]):
            grad = state['mol'].intor('int1e_iprinv', comp=3)
        field = 2 * np.einsum('xij,ij->x', grad, state['D'])
        for b in range(3):
            if b != a:
                d = pos[a] - pos[b]
                field += charges[b] * d / np.linalg.norm(d)**3
        forces[a] = charges[a] * field
    return forces


def pulay_forces(state, pos, q):
    """Forces from basis functions that move with F and H; none for M."""
    mol, D, W = state['mol'], state['D'], state['W']
    with mol.with_rinv_origin(pos[2]):
        fock_grad = -q * mol.intor('int1e_iprinv', comp=3)
    fock_grad += mol.intor('int1e_ipkin', comp=3)
    fock_grad += mol.intor('int1e_ipnuc', comp=3)
    eri = mol.intor('int2e_ip1', comp=3)
    fock_grad += np.einsum('xijkl,kl->xij', eri, D)
    fock_grad -= 0.5 * np.einsum('xikjl,kl->xij', eri, D)
    overlap_grad = mol.intor('int1e_ipovlp', comp=3)
    per_function = 2 * (np.einsum('xij,ij->ix', fock_grad, D)
                        - np.einsum('xij,ij->ix', overlap_grad, W))
    forces = np.zeros((3, 3))
    for a, (first, last) in enumerate(mol.aoslice_by_atom()[:, 2:4]):
        forces[a] = per_function[first:last].sum(axis=0)
    return forces


def all_forces(state, pos, q):
    return field_forces(state, pos, q) + pulay_forces(state, pos, q)


def mulliken_force(state, pos, q):
    """Force on M if the molecule is replaced by its Mulliken charges."""
    mol = state['mol']
    population = np.diag(state['D'] @ mol.intor('int1e_ovlp'))
    atomic = np.array([Z[a] - population[s:t].sum() for a, (s, t)
                       in enumerate(mol.aoslice_by_atom()[:, 2:4])])
    d = pos[2] - pos[:2]
    r = np.linalg.norm(d, axis=1)
    return atomic, q * np.sum((atomic / r**3)[:, None] * d, axis=0)


def show(label, vector):
    print(f"{label}: " + " ".join(f"{x + 0.0:.5f}" for x in vector) + " nN")


norm = np.linalg.norm
q = 0.5
pos_ang = np.array([[0.0, 0.0, 0.0], [0.0, 0.0, 0.95], [1.5, 0.0, -2.0]])
pos = pos_ang * ANG
state = solve(pos, q)
field_part = field_forces(state, pos, q)
pulay_part = pulay_forces(state, pos, q)
F = field_part + pulay_part

# Every force component against central differences of the total energy
step = 0.001
F_numeric = np.zeros((3, 3))
for a in range(3):
    for x in range(3):
        energies = []
        for sign in (1, -1):
            moved = pos.copy()
            moved[a, x] += sign * step
            energies.append(solve(moved, q, guess=state['D'])['E'])
        F_numeric[a, x] = -(energies[0] - energies[1]) / (2 * step)
fd_error = np.abs(F - F_numeric).max()
assert fd_error < 3e-6          # truncation error of the difference quotient

# Force on M in SI from quadrature of the density; an extra grid centre at M
# handles the integrable singularity there
grid_mol = gto.M(atom=[['F', tuple(pos[0])], ['H', tuple(pos[1])],
                       ['H', tuple(pos[2])]], unit='Bohr', basis='sto-3g',
                 spin=1, verbose=0)
grid = dft.gen_grid.Grids(grid_mol)
grid.level = 5
grid.build()
ao = state['mol'].eval_gto('GTOval', grid.coords)
density = np.einsum('gi,gi->g', ao @ state['D'], ao)
electron_count = np.sum(density * grid.weights)
d = (pos[2] - grid.coords) * BOHR
field_SI = -np.einsum('g,gx->x', density * grid.weights / norm(d, axis=1)**3, d)
for a in range(2):
    d = (pos[2] - pos[a]) * BOHR
    field_SI += Z[a] * d / norm(d)**3
field_SI *= sc.e / (4 * np.pi * sc.epsilon_0)
F_quadrature = q * sc.e * field_SI * 1e9
assert abs(electron_count - 10) < 1e-3
assert np.abs(F_quadrature - F[2] * NN).max() < 1e-3   # grid error, nN

# Momentum and angular momentum balance
net = norm(F.sum(axis=0))
torque = norm(np.cross(pos, F).sum(axis=0))
assert net < 1e-8 and torque < 1e-5
assert norm(F_numeric.sum(axis=0)) < 1e-5

# An unconverged state still has zero net force, but wrong individual forces
rough = solve(pos, q, cycles=2)
F_rough = all_forces(rough, pos, q)
rough_net = norm(F_rough.sum(axis=0))
rough_error = norm(F_rough - F_numeric, axis=1).max()
rough_torque = norm(np.cross(pos, F_rough).sum(axis=0))
assert rough_net < 1e-8 and rough_error > 1e-4

# Field forces alone do not balance in a finite basis; a richer basis does better
imbalance = norm(field_part.sum(axis=0))
big = solve(pos, q, basis='unc-cc-pvtz')
imbalance_big = norm(field_forces(big, pos, q).sum(axis=0))
assert imbalance > 1e-4 and imbalance_big < imbalance

# Polarization: half the induced potential in the energy, full field in the force
free = solve(pos, 0.0)
F_unpolarized = field_forces(free, pos, q)[2]
E_polarization = state['E'] - free['E'] - q * free['phi']
E_half_rule = 0.5 * q * (state['phi'] - free['phi'])
assert E_polarization < 0
assert abs(E_half_rule / E_polarization - 1) < 0.10    # higher orders in q
assert norm(F_unpolarized - F_numeric[2]) > 100 * fd_error

# Non-reciprocal shortcut
atomic_charges, F_mulliken = mulliken_force(state, pos, q)
shortcut_net = norm(F[0] + F[1] + F_mulliken)
assert shortcut_net > 1e-5

# Velocity-Verlet trajectory from rest
mass_M = 20.0
mass_u = np.append(state['mol'].atom_mass_list(isotope_avg=True), mass_M)
mass = (mass_u * sc.atomic_mass / sc.m_e)[:, None]
dt_fs, steps = 0.2, 40
dt = dt_fs * 1e-15 / TIME
x, v, f, now = pos.copy(), np.zeros((3, 3)), F.copy(), state
E_start = state['E']
max_total = max_H = max_M = max_energy_error = max_kinetic = 0.0
impulse = np.zeros(3)
for n in range(steps):
    old_gap = f[0] + f[1] + mulliken_force(now, x, q)[1]
    v += 0.5 * dt * f / mass
    x += dt * v
    now = solve(x, q, guess=now['D'])
    f = all_forces(now, x, q)
    v += 0.5 * dt * f / mass
    new_gap = f[0] + f[1] + mulliken_force(now, x, q)[1]
    impulse += 0.5 * dt * (old_gap + new_gap)
    p = mass * v
    kinetic = 0.5 * np.sum(mass * v**2)
    max_total = max(max_total, norm(p.sum(axis=0)))
    max_H, max_M = max(max_H, norm(p[1])), max(max_M, norm(p[2]))
    max_kinetic = max(max_kinetic, kinetic)
    max_energy_error = max(max_energy_error, abs(now['E'] + kinetic - E_start))
assert max_total < 1e-6 and max_H > 0.1
assert max_energy_error < 0.05 * max_kinetic           # finite time step

print("Hydrogen fluoride, RHF/cc-pVDZ, vectors as x y z")
for name, r in zip(("F", "H", "M"), pos_ang):
    print(f"position {name}: {r[0]:.2f} {r[1]:.2f} {r[2]:.2f} angstrom")
print(f"classical charge: {q:.2f} e")
print(f"distance M-F: {norm(pos_ang[2] - pos_ang[0]):.3f} angstrom")
print(f"total energy with charge: {state['E'] * EV:.4f} eV")
for name, a in (("F", 0), ("H", 1), ("M", 2)):
    show(f"field force on {name}", field_part[a] * NN)
    if a < 2:
        show(f"Pulay force on {name}", pulay_part[a] * NN)
    show(f"total force on {name}", F[a] * NN)
    show(f"energy-difference force on {name}", F_numeric[a] * NN)
print(f"largest analytic-numeric difference: {fd_error * NN:.1e} nN")
print("field at M: " + " ".join(f"{c * 1e-9 + 0.0:.5f}" for c in field_SI)
      + " V/nm")
show("force on M by density quadrature", F_quadrature)
print(f"electrons counted on grid: {electron_count:.6f}")
print(f"net force, converged: {net * NN:.1e} nN")
print(f"net torque, converged: {torque * NN * BOHR * 1e9:.1e} nN nm")
print(f"net force, 2 SCF cycles: {rough_net * NN:.1e} nN")
print(f"largest force error, 2 SCF cycles: {rough_error * NN:.5f} nN")
print(f"net torque, 2 SCF cycles: {rough_torque * NN * BOHR * 1e9:.1e} nN nm")
print(f"field-only net force, cc-pVDZ: {imbalance * NN:.5f} nN")
print(f"field-only net force, unc-cc-pVTZ: {imbalance_big * NN:.5f} nN")
show("force on M, unpolarized density", F_unpolarized * NN)
print(f"potential at M, unpolarized: {free['phi'] * EV:.5f} V")
print(f"potential at M, relaxed: {state['phi'] * EV:.5f} V")
print(f"polarization energy: {E_polarization * EV:.5f} eV")
print(f"half-rule estimate: {E_half_rule * EV:.5f} eV")
print(f"Mulliken charges F, H: {atomic_charges[0]:.4f} {atomic_charges[1]:.4f} e")
show("force on M, Mulliken shortcut", F_mulliken * NN)
print(f"net force, Mulliken shortcut: {shortcut_net * NN:.5f} nN")
print(f"masses F, H, M: {mass_u[0]:.3f} {mass_u[1]:.3f} {mass_u[2]:.3f} u")
print(f"trajectory: {steps} steps of {dt_fs:.2f} fs")
print("momenta below in 1e-24 kg m/s")
print(f"largest momentum of H: {max_H * MOM:.4f}")
print(f"largest momentum of M: {max_M * MOM:.4f}")
print(f"largest total momentum: {max_total * MOM:.1e}")
print(f"spurious impulse of shortcut: {norm(impulse) * MOM:.4f}")
print(f"largest kinetic energy: {max_kinetic * EV:.5f} eV")
print(f"largest total-energy error: {max_energy_error * EV:.1e} eV")
print("OK")
```

Running it gives:

```
Hydrogen fluoride, RHF/cc-pVDZ, vectors as x y z
position F: 0.00 0.00 0.00 angstrom
position H: 0.00 0.00 0.95 angstrom
position M: 1.50 0.00 -2.00 angstrom
classical charge: 0.50 e
distance M-F: 2.500 angstrom
total energy with charge: -2721.9053 eV
field force on F: -4.49163 0.00000 -63.62566 nN
Pulay force on F: 4.84290 -0.00000 67.52335 nN
total force on F: 0.35126 -0.00000 3.89769 nN
energy-difference force on F: 0.35126 -0.00000 3.89767 nN
field force on H: -0.17353 -0.00000 -1.64060 nN
Pulay force on H: 0.06637 0.00000 -2.51469 nN
total force on H: -0.10716 0.00000 -4.15529 nN
energy-difference force on H: -0.10716 0.00000 -4.15527 nN
field force on M: -0.24410 -0.00000 0.25760 nN
total force on M: -0.24410 -0.00000 0.25760 nN
energy-difference force on M: -0.24410 0.00000 0.25760 nN
largest analytic-numeric difference: 2.7e-05 nN
field at M: -3.04712 -0.00000 3.21562 V/nm
force on M by density quadrature: -0.24410 -0.00000 0.25760 nN
electrons counted on grid: 10.000000
net force, converged: 4.1e-14 nN
net torque, converged: 4.1e-09 nN nm
net force, 2 SCF cycles: 1.2e-13 nN
largest force error, 2 SCF cycles: 0.89181 nN
net torque, 2 SCF cycles: 2.0e-03 nN nm
field-only net force, cc-pVDZ: 65.19376 nN
field-only net force, unc-cc-pVTZ: 10.08436 nN
force on M, unpolarized density: -0.21491 0.00000 0.22685 nN
potential at M, unpolarized: -0.57182 V
potential at M, relaxed: -0.64041 V
polarization energy: -0.01724 eV
half-rule estimate: -0.01715 eV
Mulliken charges F, H: -0.2963 0.2963 e
force on M, Mulliken shortcut: -0.18668 0.00000 0.15932 nN
net force, Mulliken shortcut: 0.11383 nN
masses F, H, M: 18.998 1.008 20.000 u
trajectory: 40 steps of 0.20 fs
momenta below in 1e-24 kg m/s
largest momentum of H: 5.5962
largest momentum of M: 2.7618
largest total momentum: 9.7e-13
spurious impulse of shortcut: 1.1003
largest kinetic energy: 0.06254 eV
largest total-energy error: 3.9e-04 eV
OK
```
